\section*{The trap-filled-limit voltage from a single charge sheet}

A layer of carbon-doped GaN fills the space $0<x<L$ between two contacts, with $L=$ 3~$\mu$m. The contact at $x=0$ injects holes, and the applied voltage $V>0$ drives them towards $x=L$. How large must $V$ be before the injected holes have filled every deep trap? You will answer this with a model that has one charge sheet and one trap level, and then compare it with the continuous layer.

\subsection*{1. Premises}

\begin{itemize}
\item The layer is neutral in equilibrium, with free-hole density $p_0$. Built-in voltages are set to zero.
\item The carbon doping is modelled by one hole-trapping level. The density of traps that hold no hole in equilibrium is $p_{t0}$.
\item Free and trapped holes share one quasi-Fermi level, so a trap holds a hole with probability $p/(p+p_1)$. Here $p$ is the free-hole density, and $p_1$ is its value at half occupation.
\item The injecting contact supplies as many holes as the layer takes up, which is expressed by $E(0)=0$.
\item Holes drift with a constant mobility $\mu$; diffusion is left out.
\end{itemize}

The symbol $q$ is the elementary charge, and $\varepsilon=\varepsilon_r\varepsilon_0$. The field is taken along the $c$ axis, for which the compiled static value is $\varepsilon_r=$ 10.4 (300~K, Ioffe Institute). The trap parameters are assumed: $p_{t0}=$ 10000~$\mu$m$^{-3}$, $p_1=$ 1~$\mu$m$^{-3}$ and $p_0=$ 0.1~$\mu$m$^{-3}$. All numbers below therefore belong to this model layer.

\subsection*{2. One sheet of charge}

Gather all the excess charge of the layer, $Q$ per unit area, in one sheet at the middle, $x=L/2$.

\textbf{Predict.} The field is zero at $x=0$. What is it on each side of the sheet, and what voltage results?

\textbf{Answer.} Gauss's law leaves $E=0$ in front of the sheet and gives $E=Q/\varepsilon$ behind it. The field acts over half the thickness, so
\begin{equation}
V=\frac{Q}{\varepsilon}\,\frac{L}{2}.
\label{eq:sheet}
\end{equation}
If every initially empty trap has caught a hole and the free excess is zero, then $Q=qp_{t0}L$. The corresponding voltage is the trap-filled-limit voltage,
\begin{equation}
V_{\mathrm{TFL}}=\frac{q\,p_{t0}L^2}{2\varepsilon}.
\label{eq:vtfl}
\end{equation}
For the model layer it is 78.3~V.

\textbf{Predict.} Will the value change if the charge is spread over more sheets?

\textbf{Answer.} Cut the layer into $N$ equal cells and put a sheet of charge $qp_{t0}L/N$ at the centre of each, $x_m=(m-\tfrac12)L/N$. Sheet $m$ adds a field over the distance $L-x_m$ behind it. The sum is
\begin{equation}
V=\frac{qp_{t0}L}{\varepsilon N}\sum_{m=1}^{N}\left[L-\left(m-\tfrac12\right)\frac{L}{N}\right]
=\frac{qp_{t0}L^2}{2\varepsilon}.
\label{eq:sheets}
\end{equation}
The number $N$ has dropped out. One sheet already gives the voltage of any number of such sheets.

\subsection*{3. Let the sheet exchange holes with the traps}

To see what the current does near $V_{\mathrm{TFL}}$, the cell needs free holes as well. Let $N_t$ be the total trap density. In equilibrium the empty part is $p_{t0}=N_tp_1/(p_0+p_1)$.

\textbf{Predict.} When the free density rises from $p_0$ to $p$, how many additional holes are trapped?

\textbf{Answer.} Subtract the two occupations:
\begin{equation}
\Delta p_t=N_t\left(\frac{p}{p+p_1}-\frac{p_0}{p_0+p_1}\right)
=p_{t0}\,\frac{p-p_0}{p+p_1}.
\label{eq:occ}
\end{equation}
For $p\to\infty$ this tends to $p_{t0}$, as it must. The sheet charge is $Q=qL(p-p_0+\Delta p_t)$. Now introduce the ratios
\begin{equation}
v=\frac{V}{V_{\mathrm{TFL}}},\qquad u=\frac{p-p_0}{p_{t0}},\qquad
r=\frac{p_0}{p_{t0}},\qquad s=\frac{p_0+p_1}{p_{t0}}.
\label{eq:ratios}
\end{equation}
Equation \eqref{eq:sheet} becomes
\begin{equation}
v=u+\frac{u}{u+s},
\label{eq:balance}
\end{equation}
where the first term is free charge and the second is trapped charge. Multiplying by $u+s$ gives a quadratic equation whose non-negative root is
\begin{equation}
u=\frac{v-1-s+\sqrt{(v-1-s)^2+4vs}}{2}.
\label{eq:root}
\end{equation}

For the current, the one-cell model uses the mean field $V/L$:
\begin{equation}
J=q\mu p\,\frac{V}{L}=J_*\,(r+u)\,v,\qquad
J_*=\frac{q\mu p_{t0}V_{\mathrm{TFL}}}{L}.
\label{eq:current}
\end{equation}
Without traps and without equilibrium holes, $Q=qLp$. The same cell then carries
\begin{equation}
J_{\mathrm{free}}=\frac{2\varepsilon\mu V^2}{L^3}=J_*v^2,
\label{eq:free}
\end{equation}
which is its trap-free square law.

\subsection*{4. Deep traps make a threshold}

Deep traps mean $s\ll1$ here: both $p_0$ and $p_1$ are small compared with $p_{t0}$.

\textbf{Predict.} What is left of \eqref{eq:root} when $s\to0$? Treat $v<1$ and $v>1$ separately.

\textbf{Answer.} The square root tends to $|v-1|$, so
\begin{equation}
u\to\begin{cases}0, & v<1,\\ v-1, & v>1.\end{cases}
\label{eq:kink}
\end{equation}
Below $V_{\mathrm{TFL}}$ the added holes go into traps; above it they stay free. To first order in $s$, the density below threshold is $u=sv/(1-v)$, and the current is
\begin{equation}
J=J_*\left(rv+\frac{s\,v^2}{1-v}\right),\qquad v<1.
\label{eq:below}
\end{equation}
The first term is Ohmic. For $v\ll1$ the second is a square law reduced by the factor $s$. Above threshold, with $r$ and $s$ tending to zero,
\begin{equation}
\frac{J}{J_{\mathrm{free}}}=1-\frac1v,\qquad v>1.
\label{eq:above}
\end{equation}
The current thus rises from the low level \eqref{eq:below} towards the trap-free square law and approaches it for $V\gg V_{\mathrm{TFL}}$.

\textbf{Predict.} With finite $s$ the corner is rounded. How steep is $\ln J$ against $\ln V$ at $v=1$?

\textbf{Answer.} Call the root there $u_1$. Setting $v=1$ in \eqref{eq:balance} gives $u_1+s=u_1/(1-u_1)$, and hence $u_1^2=s(1-u_1)$. The derivative of \eqref{eq:balance} is then
\begin{equation}
\frac{dv}{du}=1+\frac{s}{(u_1+s)^2}=2-u_1,
\label{eq:deriv}
\end{equation}
and \eqref{eq:current} yields
\begin{equation}
\left.\frac{d\ln J}{d\ln V}\right|_{V_{\mathrm{TFL}}}
=1+\frac{1}{(r+u_1)(2-u_1)}.
\label{eq:slope}
\end{equation}
As $s\to0$, both $u_1$ and $r$ vanish and the slope grows without bound. For the model layer it is 49.1, compared with 1 for an Ohmic current and 2 for a square law.

\subsection*{5. Numbers for the cell}

Before reading the table, decide which pair of neighbouring rows should show the traps running out. The third column counts the decades by which $J$ exceeds the Ohmic current $q\mu p_0V/L$. The mobility cancels in both current columns.

\begin{center}
\begin{tabular}{cccc}
$V/V_{\mathrm{TFL}}$ & $V$ (V) & $\log_{10}(p/p_0)$ & $J/J_{\mathrm{free}}$ (\%)\\
\hline
0.01 & 0.783 & 0.05 & 0.111\\
0.5 & 39.1 & 1.08 & 0.0240\\
0.9 & 70.5 & 2.00 & 0.110\\
1 & 78.3 & 3.02 & 1.04\\
1.1 & 86.1 & 4.00 & 9.19\\
2 & 157 & 5.00 & 50.0\\
10 & 783 & 5.95 & 90.0
\end{tabular}
\end{center}

Between the rows at 0.9 and 1.1 the current grows by a factor of 125. The threshold lies between them.

\subsection*{6. Compare with the continuous layer}

Now spread the filled traps uniformly. With no free excess charge, Gauss's law and $E(0)=0$ give
\begin{equation}
E(x)=\frac{q\,p_{t0}\,x}{\varepsilon},\qquad
V_{\mathrm{TFL}}=\int_0^L E\,dx=\frac{q\,p_{t0}L^2}{2\varepsilon}.
\label{eq:general}
\end{equation}
This is the general statement, and it coincides with the one-sheet result \eqref{eq:vtfl}. The field at the far contact agrees as well: both descriptions give $2V_{\mathrm{TFL}}/L=$ 52.2~V/$\mu$m.

\textbf{Predict.} The threshold voltages agree. Will the currents above threshold agree too?

\textbf{Answer.} Take the deep-trap limit $s\to0$ at fixed current, so that all traps are full. The continuous layer obeys $\varepsilon\,dE/dx=q(p+p_{t0})$ and $J=q\mu pE$. With
\begin{equation}
\xi=\frac{x}{L},\qquad e=\frac{\varepsilon E}{qp_{t0}L},\qquad
\kappa=\frac{J}{2J_*},
\label{eq:scaled}
\end{equation}
these combine to $de/d\xi=1+\kappa/e$, or $d\xi=e\,de/(e+\kappa)$. Let $e_L$ be the scaled field at $x=L$. Integrating across the layer gives
\begin{equation}
1=\int_0^{e_L}\frac{e\,de}{e+\kappa}=e_L-\kappa\ln\left(1+\frac{e_L}{\kappa}\right).
\label{eq:length}
\end{equation}
The voltage follows from $e^2/(e+\kappa)=e-\kappa e/(e+\kappa)$ together with \eqref{eq:length}:
\begin{equation}
v=2\int_0^{e_L}\frac{e^2\,de}{e+\kappa}=e_L^2-2\kappa.
\label{eq:volt}
\end{equation}
Put $z=e_L/\kappa$ and $g=z-\ln(1+z)$. Then $\kappa=1/g$, and the whole characteristic is
\begin{equation}
\frac{J}{J_*}=\frac{2}{g},\qquad v=\frac{z^2-2g}{g^2}.
\label{eq:param}
\end{equation}

Check its two ends. For $z\to\infty$ the current vanishes and $v\to1$, so the filled-trap branch starts at $V_{\mathrm{TFL}}$, as in the cell. For $z\to0$, use $g\to z^2/2$ and $z^2-2g\to 2z^3/3$. Then $J/J_*\to 9v^2/16$, which in ordinary units is the Mott--Gurney law
\begin{equation}
J_{\mathrm{MG}}=\frac{9}{8}\,\frac{\varepsilon\mu V^2}{L^3}.
\label{eq:mg}
\end{equation}
The cell has the same powers of $V$ and $L$, but the prefactor 2 in place of $9/8$. At $V=2V_{\mathrm{TFL}}$ the continuous layer carries 39.6\% of its own square law \eqref{eq:mg}, while \eqref{eq:above} gives one half for the cell. One sheet therefore reproduces the threshold voltage, but not the prefactor of the current.

\subsection*{7. Test yourself}

\textbf{Question.} The layer is thinned to $L/2$ with $p_{t0}$ unchanged. Where is the new threshold?

\textbf{Answer.} There are half as many traps per unit area, and the mean distance from trapped charge to the far contact is also halved. Equation \eqref{eq:vtfl} gives one quarter of the former voltage, 19.6~V.